# Why mirror-symmetric Dirac bands forbid direct Auger recombination

## Definitions and the model

In direct Auger recombination two conduction electrons and one hole enter, the hole is filled, and one electron leaves with the released energy. The hot-hole process is its counterpart with electrons and holes exchanged. "Direct" means first order in the Coulomb interaction, without phonons or disorder, so that the carriers alone must conserve energy and crystal momentum. The reverse event is impact ionization, which obeys the same two conservation laws.

Energies are measured from midgap, the gap is $E_g=2\Delta$ with $\Delta>0$, and $\hbar=1$ in the algebra. A missing electron at momentum $\mathbf k_v$ is a hole with momentum $\mathbf k_h=-\mathbf k_v$ and energy $-E_v(\mathbf k_v)$, which is positive.

The solvable model is one valley with the k.p matrix

$$
H=\begin{pmatrix}\Delta & v\,\boldsymbol\sigma\cdot\mathbf k\\ v\,\boldsymbol\sigma\cdot\mathbf k&-\Delta\end{pmatrix}.
$$

In $H^2$ the off-diagonal blocks cancel, and $(\boldsymbol\sigma\cdot\mathbf k)^2=k^2$, so $H^2=\Delta^2+v^2k^2$ times the unit matrix. Since $H$ has zero trace, its levels are $\pm E(k)$, each twice, with

$$
E(k)=\sqrt{\Delta^2+v^2k^2}\simeq\Delta+\frac{v^2k^2}{2\Delta}\quad(vk\ll\Delta).
$$

Electrons and holes thus have the same energy function, the same edge mass $\Delta/v^2$ and the same limiting speed $v$.

## The conservation laws cannot both hold

Let the initial electrons have momenta $\mathbf k_1,\mathbf k_2$ and the hot electron $\mathbf K$. Conservation requires

$$
\mathbf k_1+\mathbf k_2=\mathbf K+\mathbf k_v,\qquad
E(k_1)+E(k_2)=E(K)-E(k_v).
$$

Replacing $\mathbf k_v$ by $-\mathbf k_h$ gives

$$
\mathbf K=\mathbf k_1+\mathbf k_2+\mathbf k_h,\qquad
E(K)=S\equiv E(k_1)+E(k_2)+E(k_h).
$$

Because the bands are mirror images, the hot-hole process gives the same equations.

Each carrier energy is the length of a four-component vector $(\Delta,v\mathbf k_i)$. The three vectors add up to $(3\Delta,v\mathbf K)$, and the length of a sum cannot exceed the sum of the lengths:

$$
S\ge S_{\min}(K)=\sqrt{9\Delta^2+v^2K^2}.
$$

Equality needs parallel vectors. Their first components are all $\Delta$, so it occurs when the three momenta are equal. The smallest energy mismatch at given $K$ follows from $S_{\min}^2-E(K)^2=8\Delta^2$:

$$
S_{\min}-E(K)=\frac{8\Delta^2}{\sqrt{9\Delta^2+v^2K^2}+\sqrt{\Delta^2+v^2K^2}}>0 .
$$

The initial carriers have too much energy for one hot carrier at every momentum. Temperature and band filling change which states are occupied, but they cannot make this difference vanish.

The physical reason is the relativistic form of the energy, which joins a limiting speed $v$ to a rest energy $\Delta$. A limiting speed alone would not be enough. The combination $S^2-v^2K^2$ plays the part of a squared rest energy. It is at least $(3\Delta)^2$ for three carriers and equals $\Delta^2$ for one. Equivalently, in the frame where the total momentum is zero, three carriers have at least $3\Delta$, while a single carrier at zero momentum has $\Delta$.

Two limits show how firm the prohibition is. At $K=0$ the mismatch is $8\Delta^2/4\Delta=E_g$. For $vK\gg3\Delta$ both roots approach $vK$ and it falls as $4\Delta^2/(vK)$, so it is small for very energetic carriers. If the gap closes, $\Delta=0$, the inequality becomes $k_1+k_2+k_h\ge K$, and conservation is possible when all momenta point the same way.

An ellipsoidal valley has $E=\sqrt{\Delta^2+|V\mathbf k|^2}$ with a constant matrix $V$. Since $V$ acts linearly, $V\mathbf K$ is still the sum of the three vectors $V\mathbf k_i$, and the proof holds with $v\mathbf k$ replaced by $V\mathbf k$.

## Parabolic bands have a threshold

Now let the conduction and valence masses be $m_c$ and $m_v$, with $\mu=m_c/m_v$. Then

$$
S=3\Delta+\frac{k_1^2+k_2^2}{2m_c}+\frac{k_h^2}{2m_v}.
$$

To minimize $S$ at fixed $\mathbf K$, momentum is moved from one carrier to another until nothing is gained. This happens when all three have one velocity $\mathbf u$. With $M=2m_c+m_v$, $\mathbf K=M\mathbf u$ and

$$
S_{\min}=3\Delta+\tfrac12Mu^2=3\Delta+\frac{K^2}{2M}.
$$

The hot electron has energy $\Delta+T$, where $T=K^2/2m_c$ is its kinetic energy. The event is possible when $\Delta+T\ge S_{\min}$. Since $K^2/2M=T\,m_c/M$, this reads

$$
T\left(1-\frac{m_c}{M}\right)\ge2\Delta=E_g .
$$

Dividing numerator and denominator by $m_v$ gives $m_c/M=\mu/(1+2\mu)$, so the bracket is $r=(1+\mu)/(1+2\mu)$, and the threshold is

$$
E_{\rm th}=\frac{E_g}{r}=E_g\,\frac{1+2\mu}{1+\mu}.
$$

For hot holes the masses exchange roles and $\mu$ becomes $1/\mu$. For mirror-symmetric parabolic bands, $\mu=1$ and $E_{\rm th}=3E_g/2$. Mirror symmetry by itself therefore does not forbid the process. On a parabola the hot carrier's kinetic energy grows as $K^2$ and overtakes the cost $K^2/2M$ of sharing the same momentum among three carriers. On the hyperbola both energies approach the same line $vK$, and the hot carrier never catches up.

## What the threshold does to a thermal rate

In recombination the three initial carriers must bring the energy above their band edges,

$$
A=S-3\Delta=E_{\rm th}-E_g=E_g\frac{\mu}{1+\mu},
$$

which is the activation energy. For non-degenerate carriers and a constant matrix element the prefactor can also be found. Let $w$ be $k_BT_0$ times the probability density for zero energy mismatch, with $T_0$ the temperature. The total momentum is distributed as

$$
P(K)\,dK=\frac{4\pi K^2\,dK}{(2\pi Mk_BT_0)^{3/2}}\,e^{-K^2/2Mk_BT_0}.
$$

The internal kinetic energy $\varepsilon$ contains six squared momenta, so its density is $\varepsilon^2e^{-\varepsilon/k_BT_0}/2(k_BT_0)^3$. Zero mismatch fixes $\varepsilon=r(T-E_{\rm th})$, and the total kinetic energy is then $T-E_g$. With $T=E_{\rm th}+s\,k_BT_0$ and $y=E_{\rm th}/k_BT_0$, the momentum measure supplies $(2/\sqrt\pi)(m_c/M)^{3/2}\sqrt{y+s}\,ds$, and

$$
w=\frac{r^2}{\sqrt\pi}\left(\frac{\mu}{1+2\mu}\right)^{3/2}e^{-A/k_BT_0}\int_0^\infty\!\sqrt{y+s}\;s^2e^{-s}\,ds .
$$

The exponential is not the whole mass dependence: a light electron facing a heavy hole has a small activation energy but also a small prefactor.

## Numbers for a lead-salt detector material

Take a gap of 0.28 eV, so $\Delta=0.14$ eV, at 300 K, where $k_BT_0=0.02585$ eV. The transverse and longitudinal values of $\hbar v$ are 3.6 and 2.8 eV Å. Their geometric mean over three directions, 3.31 eV Å, is used wherever an isotropic valley suffices.

At $K=0.10$ Å$^{-1}$, $\hbar vK=0.331$ eV and the mismatch is

$$
\sqrt{9(0.14)^2+0.331^2}-\sqrt{0.14^2+0.331^2}=0.5348-0.3594=0.175\ \text{eV}.
$$

It is 0.28 eV (0.0103 hartree) at $K=0$ and 0.107 eV at 0.20 Å$^{-1}$, still about four times $k_BT_0$.

Parabolic bands with the same gap and $\mu=1$ have $E_{\rm th}=1.5\times0.28=0.42$ eV (0.0154 hartree). The activation energy is 0.14 eV and the Boltzmann factor $e^{-0.14/0.02585}=4.45\times10^{-3}$. For $\mu=0.05$ the threshold is $0.28\times1.10/1.05=0.293$ eV, the activation energy 0.013 eV and the factor 0.60. The Boltzmann factors differ by a factor of about 130, but the full weights $w$, 0.0225 and 0.0019, differ by a factor of only about 12.

The mirror can also be broken while the conduction band stays hyperbolic. With a parabolic hole band of 0.4 free-electron masses, numerical minimization gives a finite threshold of 0.49 eV and an activation energy of 0.21 eV. The Dirac edge mass is 0.097, so parabolic bands with the same two edge masses would have $\mu=0.243$ and an activation energy of $0.28\times0.243/1.243\approx0.055$ eV. For this hole mass the hyperbolic conduction band thus still hinders the hot-electron process, but no longer forbids it. A parabolic hole lighter than twice the Dirac edge mass would leave it forbidden. Two Dirac electrons already have more energy than one electron with their total momentum. Adding the hole's momentum raises the hot electron's energy by at most $vk_h$, while the hole brings in $\Delta+k_h^2/2m_v$, which is never smaller than $vk_h$ when $m_v\le2\Delta/v^2$.

## Far bands restore a threshold

Remote bands add terms quadratic in momentum. The mirror-symmetric part replaces $\Delta$ by $\Delta+Bk^2$ in the matrix, with $B>0$:

$$
E(k)=\sqrt{(\Delta+Bk^2)^2+v^2k^2}.
$$

This is the length of a vector whose components $\Delta+Bk^2$ and $vk$ are non-negative convex functions of $\mathbf k$, so $E$ is convex too. For a convex energy, equal sharing is cheapest, and the threshold obeys $E(K)=3E(K/3)$. Squaring gives

$$
(\Delta+BK^2)^2+v^2K^2=9\left(\Delta+\tfrac19BK^2\right)^2+v^2K^2 .
$$

The velocity terms cancel, and so do the cross terms $2\Delta BK^2$. What remains is $\tfrac89B^2K^4=8\Delta^2$, hence

$$
K^2=\frac{3\Delta}{B},\qquad E(K)=\sqrt{16\Delta^2+\frac{3v^2\Delta}{B}} .
$$

As $B\to0$ the threshold moves to infinity and the prohibition returns. As $v\to0$, $E=4\Delta$, a kinetic energy of $3\Delta=3E_g/2$, which is the mirror parabolic result.

With $B=10$ eV Å$^2$, and $\Delta$ and $v$ held fixed, $K=\sqrt{0.42/10}=0.205$ Å$^{-1}$. The hot carrier's kinetic energy is 0.74 eV and the activation energy 0.46 eV. An asymmetric term, $+2k^2$ eV Å$^2$ for the lighter carrier and $-2k^2$ for the heavier, makes the edge masses differ by only about 8 percent. Yet it lowers the activation energy for a hot light carrier to 0.35 eV. The threshold is sensitive to small asymmetries because the mismatch they must overcome is already small at large $K$. At $K=0.17$ Å$^{-1}$, for example, $3E(K/3)-E(K)$ is only 0.056 eV without the asymmetric term. With equal sharing that term adds $2K^2$ to the hot carrier and $2K^2/9$ in total to the three initial ones, a net gain of $\tfrac89\times2K^2=0.051$ eV, which nearly closes the mismatch.

## Several valleys do not share one limiting speed

The lead salts have four equivalent ellipsoidal valleys at the L points, with different long axes. Suppose the hot carrier is in valley A, with one initial carrier in A and two in B. Twice an L-point wave vector is a reciprocal-lattice vector, so crystal momentum can be conserved.

Choose $\mathbf K$ along the long axis of B and let $a$ and $b$ be the squared speeds of A and B in that direction. The cosine between the two axes has magnitude 1/3, so

$$
b=v_L^2,\qquad a=\tfrac89v_T^2+\tfrac19v_L^2 .
$$

A simple allowed event leaves the initial carrier in A at rest and divides $\mathbf K$ equally between the two in B:

$$
\sqrt{\Delta^2+aK^2}=\Delta+\sqrt{4\Delta^2+bK^2}.
$$

Squaring and collecting terms gives $(a-b)K^2-4\Delta^2=2\Delta\sqrt{4\Delta^2+bK^2}$. Squaring again, cancelling $16\Delta^4$ and dividing by $K^2$ gives

$$
K^2=\Delta^2\,\frac{8a-4b}{(a-b)^2}.
$$

The left side of the once-squared equation must be positive, so this solution holds only for $a>b$. As $a$ falls towards $b$, it moves to infinity. For $a\gg b$, $aK^2\to8\Delta^2$, the hot energy tends to $3\Delta$, and the activation energy vanishes. Strong anisotropy with $v_T\gg v_L$ therefore removes the protection.

Here $a=12.39$ and $b=7.84$ eV$^2$ Å$^2$, which gives a hot energy of $6.45\Delta$ and an activation energy of $3.45\Delta=0.48$ eV. This is an upper bound, because the momenta were restricted. Minimization over all momenta gives 0.32 eV. The initial carriers can also occupy the three valleys other than A, because the L-point wave vectors of those valleys add up to that of A apart from a reciprocal-lattice vector. The result is then 0.40 eV.

With valley anisotropy and both far-band terms together, the lowest activation energy found is 0.23 eV, at a hot momentum of 0.14 Å$^{-1}$. Its Boltzmann factor, $1.6\times10^{-4}$, is about 27 times smaller than that of mirror parabolic bands with the same gap and temperature. This compares exponentials, not complete rates.

## Phonons and broadening

A phonon can carry away momentum, so carriers at rest can recombine if the hot state satisfies $E(Q)=3\Delta-\omega$. For $\omega=0.017$ eV,

$$
\hbar vQ=\sqrt{(0.42-0.017)^2-0.14^2}=0.378\ \text{eV},
$$

or $Q=0.114$ Å$^{-1}$. This channel has no activation energy. It is weakened instead by the extra interaction with the lattice, whose strength is not calculated here.

Finite lifetimes blur energy conservation. A mobility of 1000 cm$^2$/Vs and the edge mass 0.097 correspond to a width $\Gamma=\hbar/\tau=0.012$ eV. A Lorentzian of this width has a fraction $\Gamma/(2\pi E_g)\approx0.7$ percent of its area beyond $E_g$ on one side. This is only a rough scale, since a constant width is assumed far from the level. It is not a rate, and it should not be added to the phonon channel, because phonon scattering contributes to the same width.

## The real material and the meaning of "weak"

The inputs are rough values in the regime of PbSe near room temperature: its gap is close to 0.28 eV and its valleys are moderately anisotropic. The velocities and far-band terms are representative choices, not a fit. At $10^{17}$ carriers per cm$^3$ the Fermi level lies in the gap, 0.096 eV from the band edge, and Boltzmann statistics overestimate the density by 0.7 percent, so degeneracy is a minor correction. The assumptions that matter more are a single valley orientation and the absence of far bands. Relaxing both changes "forbidden" into an activation energy of about 0.2 eV in this model, a figure that depends strongly on the chosen far-band terms. Without the asymmetric term it is 0.285 eV. Far-band terms that differ across and along the valley axis can lower it: transverse and longitudinal values of 13.6 and 7.2 eV Å$^2$ for $B$, $+0.5$ and $-3.1$ eV Å$^2$ for the asymmetric term of the electron, and 3.4 and 2.5 eV Å for $\hbar v$ give about 0.15 eV, close to the 0.14 eV of mirror parabolic bands. The factor of 27 above therefore belongs to one parameter set and is not a property of PbSe. PbTe is more anisotropic, and the intervalley formula implies less protection there.

Nearly mirror-symmetric Dirac bands are thus a reason to expect weak Auger recombination when anisotropy and far-band curvature are modest and phonon-assisted events are slow. Higher conduction bands, which could receive the hot electron, the heavier valence maxima away from L, which lie a few tenths of an eV or less below the edge in these salts and could receive the hot hole, and Coulomb matrix elements are left out, so these results do not give an Auger coefficient. The numerical output lists the values used.

## Numbers as computed

```
Gap: 0.28 eV
Half gap: 0.14 eV
Transverse hbar v: 3.6 eV angstrom
Longitudinal hbar v: 2.8 eV angstrom
Mean hbar v: 3.311 eV angstrom
Temperature: 300 K
kT: 0.02585 eV
Mean Dirac edge mass: 0.0973 free-electron masses
Least Dirac mismatch at K = 0.00 1/angstrom: 0.2800 eV
Least Dirac mismatch at K = 0.05 1/angstrom: 0.2346 eV
Least Dirac mismatch at K = 0.10 1/angstrom: 0.1753 eV
Least Dirac mismatch at K = 0.20 1/angstrom: 0.1073 eV
Dirac mismatch at K = 0: 0.01029 hartree
Parabolic threshold, mu = 0.05: 0.2933 eV
  same threshold: 0.01078 hartree
  parabolic: activation 0.0133 eV, exp(-act/kT) 5.97e-01
  thermal phase-space weight: 2.25e-02 (no unit)
Parabolic threshold, mu = 1.00: 0.4200 eV
  same threshold: 0.01543 hartree
  parabolic: activation 0.1400 eV, exp(-act/kT) 4.45e-03
  thermal phase-space weight: 1.88e-03 (no unit)
Heavy-hole mass: 0.4 free-electron masses
Dirac electron + heavy hole threshold: 0.4915 eV kinetic
Dirac electron + heavy hole: activation 0.2115 eV, exp(-act/kT) 2.80e-04
Far-band mirror term B: 10.0 eV angstrom^2
Far-band asymmetry term: 2.0 eV angstrom^2
Threshold momentum with B only: 0.2049 1/angstrom
Threshold with B only: 0.7397 eV kinetic
B only: activation 0.4597 eV, exp(-act/kT) 1.89e-08
B and asymmetry: activation 0.3482 eV, exp(-act/kT) 1.41e-06
Intervalley, carriers in valleys A,B,B, hot in A: activation 0.3157 eV, exp(-act/kT) 4.96e-06
Intervalley, carriers in valleys B,C,D, hot in A: activation 0.4002 eV, exp(-act/kT) 1.89e-07
Lowest with valleys, B and asymmetry: activation 0.2255 eV, exp(-act/kT) 1.63e-04
  its hot-carrier momentum: 0.1411 1/angstrom
Phonon energy: 0.017 eV
Phonon momentum for carriers at rest: 0.1141 1/angstrom
Mobility: 1000 cm^2/Vs
Lifetime broadening hbar/tau: 0.0119 eV
Lorentzian tail beyond the gap: 6.76e-03 (no unit)
Carrier density: 1.0e+17 cm^-3
Fermi level relative to band edge: -0.0963 eV
Boltzmann overestimate of density: 0.73 percent
```
